# Buckling of a Surface Dimer with Two Coupled Dangling Bonds

Two dangling bonds on neighbouring surface atoms can share their electrons evenly, or the dimer can tilt so that one atom takes most of the charge. Let $x$ be the height of atom 2 above atom 1, let the orbital energies be $+\lambda x$ on atom 1 and $-\lambda x$ on atom 2, and let the hopping matrix element be $-t$ with $t>0$. For two noninteracting electrons of opposite spin and an elastic energy $\tfrac12Kx^2$, the level dimer is unstable and the ground state is buckled if and only if

$$K<K_c=\frac{2\lambda^2}{t}.\tag{1}$$

The nuclei are classical, the temperature is zero, and $t$, $\lambda$ and $K$ do not depend on $x$. The stiffness $K$ contains everything except the energy of the two dangling-bond electrons. A stiffness taken from a measured vibration already contains their contribution and must not be used for $K$.

The factor 2 in (1) belongs to these conventions. If $\lambda x$ denoted the full splitting of the two levels, $\lambda$ would be replaced by $\lambda/2$ and the threshold would read $\lambda^2/(2t)$.

## Energy of the dimer

In the basis of the two orbitals the one-electron Hamiltonian is

$$h=\begin{pmatrix}\lambda x&-t\\-t&-\lambda x\end{pmatrix}.\tag{2}$$

Its trace is zero and its determinant is $-(\lambda^2x^2+t^2)$, so its eigenvalues are $\pm D$, with

$$D(x)=\sqrt{t^2+\lambda^2x^2}.\tag{3}$$

Both electrons occupy the lower level. The total energy is

$$E(x)=-2D(x)+\tfrac12Kx^2.\tag{4}$$

For small $x$ the expansion $\sqrt{1+s}=1+s/2-s^2/8+\dots$ with $s=\lambda^2x^2/t^2$ gives

$$E(x)=-2t+\frac12\left(K-\frac{2\lambda^2}{t}\right)x^2+\frac{\lambda^4x^4}{4t^3}+\dots\tag{5}$$

The quadratic coefficient changes sign at $K_c$. The electronic term is a second-order energy: the antisymmetric shift mixes the bonding level with the antibonding level, which lies $2t$ higher. Strong hopping makes this mixing costly and so protects the symmetric dimer.

The number of electrons matters. One electron contributes $-D$ instead of $-2D$, and its threshold is $\lambda^2/t$. Two electrons of parallel spin occupy both levels, whose energies add to zero, and they give no drive to buckle.

Equation (5) describes only the neighbourhood of $x=0$. To exclude a lower minimum far away, write $u=x^2\ge0$. Then

$$\frac{dE}{du}=-\frac{\lambda^2}{D}+\frac K2,\qquad \frac{d^2E}{du^2}=\frac{\lambda^4}{2D^3}>0.\tag{6}$$

The energy is strictly convex in $u$ and has a single minimum on $u\ge0$. At $u=0$ the slope is $(K-K_c)/2$. If it is negative, the minimum lies at $u>0$; if it is zero or positive, the minimum is at $u=0$. This proves (1) for the global ground state. At $K=K_c$ the positive quartic term in (5) holds the dimer level, and the displacement grows continuously from zero as $K$ falls below $K_c$.

## The buckled state

For $K<K_c$ the first derivative in (6) vanishes at $D=D_0$:

$$D_0=\frac{2\lambda^2}{K},\qquad x_0^2=\frac{D_0^2-t^2}{\lambda^2}=\left(\frac{2\lambda}{K}\right)^2-\left(\frac t\lambda\right)^2.\tag{7}$$

The gap between the levels is $2D_0=4\lambda^2/K$. It does not depend on $t$: a weaker hopping is compensated by a larger tilt.

Let $\kappa=K/K_c=Kt/(2\lambda^2)$, so that $D_0=t/\kappa$. From (7), $\tfrac12Kx_0^2=K(D_0^2-t^2)/(2\lambda^2)$. Since $K/(2\lambda^2)=1/D_0$, this equals $D_0-t^2/D_0$. The energy gained by buckling is therefore

$$E(0)-E(x_0)=-2t+2D_0-D_0+\frac{t^2}{D_0}=\frac{(D_0-t)^2}{D_0}=\frac t\kappa(1-\kappa)^2.\tag{8}$$

The stiffness within a well follows from differentiating $E'=Kx-2\lambda^2x/D$ once more:

$$E''=K-\frac{2\lambda^2}{D}+\frac{2\lambda^4x^2}{D^3}=K-\frac{2\lambda^2t^2}{D^3}.\tag{9}$$

At $D_0=t/\kappa$ the last term is $K_c\kappa^3=K\kappa^2$, and so

$$E''(x_0)=K(1-\kappa^2).\tag{10}$$

The charge follows from the same energy. Because $\lambda x$ multiplies $n_1-n_2$ in the Hamiltonian, the derivative of the electronic energy with respect to $\lambda x$ is the population difference:

$$m\equiv n_1-n_2=\frac{d(-2D)}{d(\lambda x)}=-\frac{2\lambda x}{D},\qquad Kx+\lambda m=0\ \text{ at equilibrium}.\tag{11}$$

For $x>0$, $m$ is negative: electrons move to atom 2, whose level has dropped. The second relation is the balance between the elastic force and the force exerted by the displaced charge.

Two limits show the range of behaviour. Just below threshold, $x_0\approx(t/\lambda)\sqrt{2(1-\kappa)}$ and the gain is approximately $t(1-\kappa)^2$. As $t\to0$, $x_0\to2\lambda/K$, the gain tends to $2\lambda^2/K$, and both electrons sit on one atom.

## Two dimers with the same stiffness

Take $\lambda=15$ eV/nm and $K=500$ eV/nm², which is 80 N/m. With $t=1.5$ eV these are rough values for the regime of a clean diamond (001) dimer, not fitted ones. The threshold is

$$K_c=\frac{2(15)^2}{1.5}=300\ \text{eV/nm}^2=48\ \text{N/m}.$$

The ratio $K/K_c$ is 1.67, so the dimer stays level. Its stiffness against tilting is reduced from 500 to 200 eV/nm².

At fixed $\lambda$ and $K$, buckling requires $t<2\lambda^2/K=0.9$ eV. A second, purely model dimer has $t=0.5$ eV, as if the bond were stretched. Its threshold is 900 eV/nm² (144 N/m), and $\kappa=0.556$. Equations (7), (8) and (11) give

$$x_0=\sqrt{(0.0600)^2-(0.0333)^2}\ \text{nm}=0.050\ \text{nm},$$

$$E(0)-E(x_0)=\frac{0.5}{0.556}(0.444)^2\ \text{eV}=0.18\ \text{eV},\qquad |m|=\frac{Kx_0}{\lambda}=1.66.$$

The gap rises from 1.0 to 1.8 eV. The electronic energy falls by 0.80 eV, of which 0.62 eV is spent on elastic deformation. The net gain is thus a small difference of larger terms. The well stiffness is $500(1-0.556^2)=346$ eV/nm².

## Repulsion on each atom

The population difference of 1.66 puts nearly two electrons on one atom, so their repulsion cannot be dismissed. Add an energy $U$ whenever both electrons occupy the same orbital. A repulsion $V$ between electrons on the two different atoms raises the configurations with one electron per atom, so only the difference of the two repulsions matters; $U$ stands for this net value throughout. The distinction is not small: the point-charge estimate $e^2/(\epsilon d)$ with the screening and dimer length used below gives $V\approx3$ eV for the diamond-like dimer. Let $|ij\rangle$ mean spin up on atom $i$ and spin down on atom $j$, and define

$$|c\rangle=\frac{|12\rangle+|21\rangle}{\sqrt2},\quad |s\rangle=\frac{|11\rangle+|22\rangle}{\sqrt2},\quad |a\rangle=\frac{|11\rangle-|22\rangle}{\sqrt2}.\tag{12}$$

At $x=0$, hopping couples $|c\rangle$ and $|s\rangle$ with matrix element $-2t$. The two contributions to $|a\rangle$ cancel, so $|a\rangle$ is an eigenstate of energy $U$. The lowest energy in the space of $|c\rangle$ (energy 0) and $|s\rangle$ (energy $U$) is

$$E_0=\frac{U-R}{2},\qquad R=\sqrt{U^2+16t^2}.\tag{13}$$

The weight of $|s\rangle$ in this state is $w=dE_0/dU=(1-U/R)/2$. The tilt adds $\lambda x(n_1-n_2)$, which turns $|s\rangle$ into $2\lambda x|a\rangle$ and annihilates $|c\rangle$. Second-order perturbation theory then gives

$$\Delta E=-\frac{4\lambda^2x^2w}{U-E_0}=-\frac{4\lambda^2x^2(R-U)}{R(R+U)}.\tag{14}$$

Setting this equal to $-\tfrac12K_c(U)x^2$ yields the local threshold

$$K_c(U)=\frac{8\lambda^2(R-U)}{R(R+U)}.\tag{15}$$

For $U=0$, $R=4t$ and (1) returns. For $U\gg t$, $R-U\approx8t^2/U$ and $K_c\approx32\lambda^2t^2/U^3$. Repulsion suppresses the charge transfer that drives this local instability. The ground state is less sensitive. For $t\to0$ the level dimer has energy 0, while a pair sitting on one atom has energy $U-2\lambda x+\tfrac12Kx^2$. The minimum of the latter, $U-2\lambda^2/K$, is negative for $K<2\lambda^2/U$, a much larger threshold than the local one.

With a rough net $U=3$ eV, the local threshold of the diamond-like dimer falls from 300 to 102 eV/nm², further below $K$. For the model dimer, $K_c(U)$ falls to 500 eV/nm² at $U=0.557$ eV. Numerical diagonalization of the two-electron matrix over a range of $x$ shows that a buckled state remains lowest up to $U=0.561$ eV. Between these values the level dimer is locally stable but is not the ground state, so here the loss of buckling is discontinuous. The convexity argument in (6) holds for noninteracting electrons and does not carry over to this case.

## Dimers in a row

Neighbouring dimers act on each other through hopping and through their charges. Let dimers stand side by side in a row, with tilts alternating in sign, and let $-t'$ be the hopping between equivalent atoms of adjacent dimers. At $x=0$ the bonding and antibonding bands are

$$\varepsilon_\mp(k)=\mp t-2t'\cos k.\tag{16}$$

The alternating tilt couples a bonding state at $k$ to an antibonding state at $k+\pi$. Their separation is $2t+4t'\cos k$. With two spins, and with $\langle\dots\rangle_k$ the average over $k$, the energy per dimer changes by

$$\Delta E=-2\lambda^2x^2\left\langle\frac1{2t+4t'\cos k}\right\rangle_k=-\frac{\lambda^2x^2}{\sqrt{t^2-4t'^2}}.\tag{17}$$

This uses $\langle(A+B\cos k)^{-1}\rangle_k=(A^2-B^2)^{-1/2}$ for $A>|B|$. Comparison with $-\tfrac12K_cx^2$ gives

$$K_c^{\rm row}=\frac{2\lambda^2}{\sqrt{t^2-4t'^2}},\qquad 2|t'|<t.\tag{18}$$

The condition keeps the two bands apart. A uniform tilt couples states of equal $k$, whose separation is $2t$, and leaves (1) unchanged. Hopping between equivalent atoms therefore favours alternation. Hopping between opposite atoms of adjacent dimers, left out here, would favour the uniform tilt in the same way. For a rough $t'=0.2$ eV, the diamond-like threshold rises only from 300 to 311 eV/nm², but that of the model dimer rises from 900 to 1500 eV/nm², because $2t'$ is close to $t$.

The charges also favour alternation. With $m_j=(-1)^jm$, the atoms of a dimer carry charges $\mp em_j/2$. Let $a$ be the spacing along the row, $d$ the dimer length and $\epsilon$ a dimensionless screening constant. Gaussian notation is used for the charge, so $e^2$ stands for $e^2/(4\pi\epsilon_0)=1.44$ eV nm in SI units. There is one pair per dimer for each separation $na$, so the point-charge energy per dimer is $-Wm^2/8$, with

$$W=\frac{4e^2}{\epsilon}\sum_{n\ge1}(-1)^{n+1}\left[\frac1{na}-\frac1{\sqrt{(na)^2+d^2}}\right].\tag{19}$$

This form permits a comparison with $U$. In mean field the on-site energy is $U(n_1^2+n_2^2)/4=U/2+Um^2/8$, so $W$ acts as a reduction of $U$ at that level. For a correlated pair the offset is smaller: with both electrons on one atom, $|m|=2$, the interaction energy is $U-W/2$, against nearly zero for a weakly coupled level dimer.

To combine $W$ with the two-electron result (15), treat only the coupling between dimers in mean field. Differentiating $-Wm^2/8$ shows that the neighbours change the bias from $\lambda x$ to $b=\lambda x-Wm/4$. An isolated dimer responds as $m=-K_c(U)b/\lambda^2$. Solving for $m$ and using the force balance $K=-\lambda m/x$ at threshold gives

$$K_c(U,W)=\frac{K_c(U)}{1-WK_c(U)/(4\lambda^2)},\tag{20}$$

as long as the denominator is positive. Take rough values $a=0.252$ nm, $d=0.14$ nm and a bulk dielectric constant of 5.7, averaged with vacuum to $\epsilon=3.35$. Then $W=0.76$ eV, and the local diamond-like threshold with $U=3$ eV moves from 102 to 112 eV/nm². It stays well below $K$.

For the model dimer, let $t$ vary as the inverse square of the bond length. The length is then $0.14\sqrt3=0.242$ nm, and (19) gives $W=1.6$ eV at the same spacing and screening. With each pair treated exactly and the coupling between dimers in mean field, the buckled row remains the ground state up to $U\approx1.5$ eV instead of the 0.56 eV of the isolated dimer. The shift of about 0.9 eV is smaller than $W$, and at $U=3$ eV the row is level. For $U$ between these two limits the isolated threshold gives the wrong answer. Point charges and a single $\epsilon$ are crude at these distances, so $W$ indicates a size, not a prediction.

## Bond length and temperature

Tilting at fixed lateral spacing $d$ lengthens the bond to $\sqrt{d^2+x^2}$. With the same inverse-square law for the hopping,

$$t(x)=\frac{td^2}{d^2+x^2}\approx t\left(1-\frac{x^2}{d^2}\right),\qquad -2t(x)\approx-2t+\frac12\frac{4t}{d^2}x^2.\tag{21}$$

The stiffness to be compared with $K_c$ becomes $K+4t/d^2$. The addition is 306 eV/nm² for the diamond-like dimer and 34 eV/nm² for the model dimer. The first is as large as $K_c$ itself and strengthens the level state; the second leaves $534<900$ eV/nm², still buckled without repulsion. If the atoms move sideways to keep the bond length fixed, this term is absent.

For electrons in equilibrium with a reservoir whose chemical potential lies midway between the levels, the grand potential $\Omega$ replaces the electronic energy. With $f$ the Fermi function,

$$\frac{d\Omega}{dD}=2[f(D)-f(-D)]=-2\tanh\frac{D}{2k_BT}.\tag{22}$$

Since $D\approx t+\lambda^2x^2/(2t)$, the quadratic term of $\Omega$ is $-(\lambda^2x^2/t)\tanh(t/2k_BT)$, and

$$K_c(T)=\frac{2\lambda^2}{t}\tanh\frac{t}{2k_BT}.\tag{23}$$

At 300 K, where $k_BT=0.026$ eV, the relative reduction is about $8\times10^{-9}$ even for $t=0.5$ eV. Thermal occupation is negligible here.

Thermal motion of the nuclei is not. The model dimer has two equivalent wells, at $\pm x_0$, separated by a barrier equal to the gain (8). For atoms of mass 12 u the relative coordinate has reduced mass $\mu=6$ u. The classical rate of leaving one well, if every crossing of $x=0$ counts as an escape, is the thermal flux over the barrier divided by the population of the well:

$$\Gamma=\sqrt{\frac{k_BT}{2\pi\mu}}\;\frac{e^{-E(0)/k_BT}}{\int_0^\infty e^{-E(x)/k_BT}dx}.\tag{24}$$

Numerical integration gives $1.2\times10^{10}$ s⁻¹ at 300 K. The vibrational quantum in the well is about $1.9\,k_BT$, so this classical value fixes only the order of magnitude; the harmonic quantum correction raises it by a factor of about 1.4. An observation much slower than this would see an average tilt of zero although the dimer is buckled at most instants. A symmetric average image does not by itself establish a symmetric energy minimum.

Quantum motion is found by solving the Schrödinger equation for $x$ in the potential (4) on a uniform grid. In the model dimer the zero-point energy is 0.024 eV above the well bottom, far below the 0.18 eV barrier, and the tunnel splitting is $2\times10^{-7}$ eV. The wells are well defined. In its vibrational ground state the diamond-like dimer has a root-mean-square displacement of 0.01 nm about $x=0$.

## Relation to real surfaces

Dimers on clean diamond (001) are symmetric, while those on clean Si(001) are buckled in their ground state, with alternating tilts along a row. Without repulsion, (1) is consistent with this contrast, since the shorter carbon bond has the stronger hopping. Repulsion weakens the argument. At $U=3$ eV and the $\lambda$ used above, (15) gives a local threshold of 46 eV/nm² for $t=0.5$ eV and 102 eV/nm² for $t=1.5$ eV, so stronger hopping no longer protects the level dimer against a small tilt. The ground-state threshold, found by numerical diagonalization, still falls with stronger hopping, but only from 143 to 116 eV/nm². The competing buckled states there have tilts of 0.20 and 0.18 nm, comparable with or larger than the dimer lengths of 0.24 and 0.14 nm, where constant $t$, $\lambda$ and $K$ cannot hold, so these two numbers describe the model only. The protection is much weaker than (1) suggests, and the model does not establish hopping as the cause of the contrast. The comparison is also only qualitative: $\lambda$ and $K$ also differ between the materials, whereas they were held fixed above. In particular, the model dimer combines a diamond-like stiffness with weak hopping and does not represent silicon.

For the diamond-like parameters, the largest corrections are repulsion, which lowers the local threshold to about one third, and bond stretching, which can raise the stiffness by more than half. Both favour the level dimer, so its symmetry is safer than the bare ratio 1.67 suggests. For a weakly coupled dimer, repulsion and the attraction between neighbours oppose each other at a scale above the buckling energy, and (1) alone is not a reliable criterion.

The model also requires two unsaturated orbitals. At an Si/SiO₂ interface, a silicon orbital bonded to oxygen or hydrogen is no longer a dangling bond, and (1) does not apply to it. A remaining pair of coupled dangling bonds would need its own $t$, $\lambda$, $K$ and electron count. Without repulsion, the loss of one electron halves the threshold and turns a buckled pair into a level one when $\lambda^2/t<K<2\lambda^2/t$. Repulsion can reverse this effect. It lowers the two-electron threshold (15) but leaves the one-electron threshold at $\lambda^2/t$, because a single electron has no partner to repel. The two local thresholds are equal at $U\approx1.31t$. Because a buckled ground state can survive somewhat beyond the local threshold, the ground-state thresholds cross slightly later, at $U\approx1.35t$. For larger $U$ the loss of an electron favours buckling in this model. With $t=1.5$ eV, $U=3$ eV and the $\lambda$ used above, the local thresholds are 102 eV/nm² for two electrons and 150 eV/nm² for one.

Numerical values quoted here were computed with a short program.
